# Why As4 gives GaAs at most half its arsenic

**Why can a beam of As4 molecules deliver no more than half of its arsenic atoms to a growing GaAs crystal, and how does the delivered fraction depend on the flux?**

**What happens to one pair of molecules**

In the pair-reaction model, an arriving As4 molecule does not break up where it lands. It enters a mobile layer, the precursor layer, and wanders over the Ga-covered surface. (In the usual picture for GaAs(100) the reacting molecules are held on adjacent Ga sites, reached from a weakly bound state; the single layer used here merges these two states, so its rates are effective ones.) From there it can leave again intact, or it can meet a second As4. When two meet, eight arsenic atoms are together. Four of them bind to Ga and join the crystal; the other four leave as a new As4 molecule:

$$2\,\mathrm{As_4(precursor)}\;\to\;4\,\mathrm{As(crystal)}+\mathrm{As_4(gas)} .$$

Even if no molecule desorbs before it finds a partner, four atoms out of eight are lost. This is the origin of the one half. It rests on two things: the atom count of the event, and the departure of the released molecule. The second is easily overlooked, so it is kept open below by a probability $q$ that the released As4 falls back into the precursor layer and behaves like a new arrival. The model proper has $q=0$.

**The balance of the precursor layer**

Let $J$ be the As4 flux in molecules per area and time, and $n$ the number of precursor molecules per area. Four assumptions enter here: every arriving As4 reaches the precursor layer; the layer is dilute; free Ga is plentiful; and no arsenic leaves the finished crystal. Intact desorption has the rate $k_d n$. Pair reactions occur at $k_r n^2$ events per area and time, since each molecule meets partners in proportion to their density. The constant $k_r$ counts events, not molecules, which fixes the factors that follow.

Each event removes two molecules from the layer and returns $q$ of a molecule on average. The net loss per event is $b=2-q$, and therefore

$$\frac{dn}{dt}=J-k_d n-b\,k_r n^2 .$$

The loss grows with $n$, so the layer settles at the one positive density where gain and loss agree:

$$b\,k_r n^2+k_d n-J=0,\qquad n=\frac{-k_d+\sqrt{k_d^2+4b\,k_rJ}}{2b\,k_r}.$$

It is useful to measure the flux by the dimensionless number

$$u=\frac{k_rJ}{k_d^2},\qquad R=\sqrt{1+4bu}.$$

Then $n=k_d(R-1)/(2bk_r)$. Multiplying numerator and denominator by $R+1$ and using $R^2-1=4bu$ gives

$$n=\frac{k_d}{2bk_r}\,\frac{4bu}{R+1}=\frac{2J}{k_d(1+R)} .$$

The sticking coefficient $S$ is the number of As atoms built in divided by the number arriving. Each event builds in four atoms and each arriving molecule carries four, so

$$S=\frac{4k_rn^2}{4J}=\frac{k_r}{J}\,\frac{4J^2}{k_d^2(1+R)^2}=\frac{4u}{\left(1+\sqrt{1+4(2-q)u}\right)^2}.$$

For $q=0$ we have $R=\sqrt{1+8u}$, hence $4u=\tfrac12(R-1)(R+1)$. One factor $R+1$ cancels, which leaves the second-order sticking curve

$$S=\frac12\,\frac{\sqrt{1+8u}-1}{\sqrt{1+8u}+1}.$$

**Reading the curve**

At low flux, $R=1+4u-8u^2+\dots$, so $(1+R)^2=4(1+4u+\dots)$ and

$$S=u-4u^2+\dots$$

Most molecules then desorb before they meet anyone. The density is close to $J/k_d$, and the incorporation rate $4k_rn^2$ rises as $J^2$. Dividing by the arriving flux leaves $S\propto J$.

At high flux, writing $S=\tfrac12-1/(R+1)$ gives

$$S\approx\frac12-\frac{1}{\sqrt{8u}} .$$

The approach to one half is slow: far into this limit, a hundred times more flux reduces the remaining gap only tenfold. Between the two limits lies a convenient mark. At $u=1$ the root is $R=3$ and $S=4/16=1/4$, half of the limiting value.

**What the one half does and does not prove**

For general $q$ and large $u$, the root tends to $\sqrt{4(2-q)u}$, so

$$S\to\frac{1}{2-q}.$$

If every released molecule were recaptured, all the arsenic could eventually be built in. Pairing alone therefore does not set the limit. A stationary master equation for the number of precursor molecules, with 600 arrivals per desorption time $1/k_d$ and $u=10^4$, gives $S=0.496$, $0.661$ and $0.990$ for $q=0$, $0.5$ and $1$. The corresponding limits are $0.5$, $0.667$ and $1$.

Conversely, a limit of one half does not prove pairing. Suppose that a single As4 splits at rate $k_1$, builds in two atoms and sends the other two away as As2. The balance is $J=(k_d+k_1)n$, and two atoms are gained per splitting:

$$S=\frac{2k_1n}{4J}=\frac12\,\frac{k_1}{k_1+k_d}.$$

This also cannot exceed one half, but it does not depend on flux. The two mechanisms differ in the low-flux region at fixed temperature on a Ga-covered surface. When the flux is doubled from $u=0.001$ to $0.002$, the master equation for the pair reaction raises $S$ by a factor 1.992, in line with $u-4u^2$. For one-molecule splitting the factor is 1.000. Between these two mechanisms, the rise of $S$ with flux and the release of As4 instead of As2 speak for pairing; the ceiling does not decide. A rise with flux alone is not proof, since loss sites that fill up at higher flux can also cause one.

**When gallium runs short**

During growth, Ga arrives at a finite flux $J_{Ga}$, in atoms per area and time. Assume that all Ga stays and that $k_d$ does not depend on the amount of free Ga. Let the pair rate be $g\,k_rn^2$, where the activity $g$ rises from 0 to 1 as free Ga becomes plentiful. Steady stoichiometric growth requires one As per Ga:

$$4g\,k_rn^2=4SJ=J_{Ga}.$$

At fixed $J$ and $k_d$, a smaller $g$ acts like a smaller $k_r$ and lowers $S$ continuously from its Ga-covered value $S(u)$ to zero. If $J_{Ga}$ is less than $4J\,S(u)$, some $g<1$ meets the condition, and the surface finds it: too much free Ga speeds up its own consumption, too little lets it build up. If $J_{Ga}$ is greater, even $g=1$ cannot use all the Ga. Ga accumulates and $S$ tends to $S(u)$. Both cases are contained in

$$S=\min\left[S(u),\;\frac{J_{Ga}}{4J}\right].$$

The detailed form of $g$ drops out. As a test, the balances of As4 and free Ga were integrated in time with $k_d=k_r=1$ and $J=3$, for which $S(u)=1/3$. Ga fluxes of 2 and 6, each with two different forms of $g$, led to the predicted $S=1/6$ and $1/3$ within $5\times10^{-4}$.

Along the flux axis, $S$ first climbs the second-order curve and then falls as $1/J$. The peak lies where the two branches cross, which is also the least As4 flux $J_c$ that supports stoichiometric growth. There $g=1$ and $4k_rn^2=J_{Ga}$, so $n=\sqrt{J_{Ga}/(4k_r)}$. Inserting this into $J=k_dn+2k_rn^2$ gives

$$J_c=\frac{J_{Ga}}{2}+k_d\sqrt{\frac{J_{Ga}}{4k_r}} .$$

The first term is the stoichiometric price: two As atoms must arrive for each Ga atom. The second is the flux of molecules that leave without having reacted.

**Where the pair constant comes from**

Picture the Ga sites as a square lattice with area $s^2$ per site. A precursor hops at total rate $h$, with equal chance to each of four neighbours, and reacts when it lands on an occupied site. The occupied fraction is $\theta=ns^2$. If positions are uncorrelated, each site produces $\theta\times h\times\theta$ events per time. Dividing by $s^2$ gives $h\theta^2/s^2=hs^2n^2$, hence $k_r=hs^2$.

Positions are not uncorrelated, however. Molecules that were close together have already reacted, so a survivor has fewer near neighbours than average. Let $f(\mathbf r)$ be the probability that two sites separated by $\mathbf r$ are both occupied. It vanishes at $\mathbf r=0$ and tends to $\theta^2$ far away. Since both partners move, their separation hops at rate $2h$. For $\mathbf r\neq0$,

$$0=\kappa\theta^2-\kappa f+2h\,\Delta f,\qquad \kappa=\frac{2J}{n},$$

where $\Delta f$ is the mean of $f$ over the four neighbouring separations minus $f$ itself. The loss rate $\kappa$ of a pair is twice the average loss rate $J/n$ of one molecule. Using this average for the reaction of a pair member with a third molecule is an approximation, a mean-field closure of the three-molecule term. The source is the arrival of either partner next to the other, $2Js^2\theta$, which equals $\kappa\theta^2$ because $\theta=ns^2$.

Set $w=\theta^2-f$ and $\varepsilon=\kappa/(2h)=J/(nh)$. Then $\varepsilon w-\Delta w$ vanishes except at the origin, where we call its value $C$. A Fourier transform yields

$$w(0)=C\,I,\qquad I=\left\langle\frac{1}{1+\varepsilon-\tfrac12(\cos k_x+\cos k_y)}\right\rangle ,$$

with the average taken over all $k_x,k_y$. Since $w(0)=\theta^2$, we have $C=\theta^2/I$. Directly at the origin, $C=\varepsilon\theta^2+\bar f$, where $\bar f$ is $f$ at a neighbouring site. The true event rate per site is $h\bar f$ instead of $h\theta^2$, so $k_r$ is replaced by $\phi k_r$ with

$$\phi=\frac{\bar f}{\theta^2}=\frac1I-\varepsilon .$$

To find $I$, put $k_x=\alpha+\beta$ and $k_y=\alpha-\beta$, which turns the cosine term into $\cos\alpha\cos\beta$ and keeps the average uniform. With $A=1+\varepsilon$, the average over $\beta$ is $1/\sqrt{A^2-\cos^2\alpha}$. The average over $\alpha$ is then $I=2K/(\pi A)$, where $K$ is the complete elliptic integral of the first kind with modulus $1/A$. Thus

$$\phi=\frac{\pi(1+\varepsilon)}{2K}-\varepsilon\;\approx\;\frac{\pi}{\ln(8/\varepsilon)}\quad(\varepsilon\ll1).$$

The last form uses $K\approx\ln(4/p')$ near unit modulus, with $p'^2=1-1/A^2\approx2\varepsilon$.

A lattice Monte Carlo run tests this result. On $200\times200$ sites with $h=1$, $k_d=0.01$ and $10^{-4}$ arrivals per site and time, it gave $S=0.192$. The theory with $\phi=0.493$ gives 0.190; without correlations it would be 0.250. The remaining difference of about 1% is near the sampling error of this single run, so the run cannot separate noise from the error of the closure; $\phi$ should be trusted only to within several per cent.

Correlations do not move the ceiling. The balance still reads $S=\tfrac12(1-k_dn/J)$ for $q=0$, which cannot exceed one half. They do delay the approach to it.

**A growth run in numbers**

Take GaAs growing at 1 monolayer (ML) per second at 850 K, where $kT=0.07325$ eV. With a lattice constant of 0.565 nm, the site area is $s^2=0.565^2/2=0.1596$ nm², and $J_{Ga}=1/0.1596=6.265$ nm⁻² s⁻¹. The kinetic values are round model parameters, not measurements: an attempt rate of $10^{13}$ s⁻¹ and barriers of 1.4 eV for desorption and 0.3 eV for hopping. They give

$$k_d=10^{13}e^{-1.4/0.07325}\approx5.0\times10^4\ \mathrm{s^{-1}},\qquad h=1.66\times10^{11}\ \mathrm{s^{-1}},$$

and $k_r=hs^2=2.66\times10^{10}$ nm² s⁻¹. Without correlations, the density at the crossing is

$$n=\sqrt{\frac{6.265}{4\times2.657\times10^{10}}}=7.68\times10^{-6}\ \mathrm{nm^{-2}},$$

so that $k_dn=0.384$ nm⁻² s⁻¹ and

$$J_c=3.133+0.384=3.517\ \mathrm{nm^{-2}\,s^{-1}},\qquad S=\frac{6.265}{4\times3.517}=0.445 .$$

A 300 K gas of As4 with this impingement rate would have a pressure of $3.0\times10^{-6}$ Torr. The mean life of a precursor is $n/J_c=2.2$ µs at the crossing and cannot exceed $1/k_d=20$ µs even when free Ga is scarce. Both times are far less than the second needed for a monolayer, which justifies a steady precursor density at any given amount of free Ga. The free Ga itself adjusts more slowly: close to $J_c$ this can take many seconds, depending on how much free Ga is needed to bring $g$ near 1, and $S$ settles only then.

The Ga-covered curve, without and with correlations, is:

| $J$ (nm⁻² s⁻¹) | $u$ | $S$, plain | $S$, with $\phi$ |
|---|---|---|---|
| 0.01 | 0.106 | 0.076 | 0.018 |
| 0.1 | 1.06 | 0.255 | 0.117 |
| 1 | 10.6 | 0.403 | 0.307 |
| 10 | 106 | 0.467 | 0.430 |

At $J=0.01$ nm⁻² s⁻¹ correlations cut the sticking by a factor of 4.2. At still lower flux $S$ becomes proportional to $\phi k_r$, and the factor tends to $1/\phi\approx5.4$. Near the ceiling the same factor matters much less. At the least flux $\phi=0.202$, and the unreacted part grows from 0.384 to about $0.384/\sqrt{0.202}=0.854$. This raises $J_c$ by 13% to 3.99 nm⁻² s⁻¹, or $3.4\times10^{-6}$ Torr, and lowers the peak sticking to 0.393. The peak thus lies clearly below one half.

At $J=10$ nm⁻² s⁻¹ the Ga supply is the limit at 1 ML/s. The sticking is $6.265/40=0.157$, although the Ga-covered surface could take more. A low measured sticking under excess arsenic therefore does not determine the pair rate. For a known $k_d$ it gives only a lower bound, because the Ga-covered surface must be able to take at least the measured fraction.

**How far this carries over to a real growth chamber**

A growth rate near 1 ML/s, a temperature near 850 K and arsenic pressures of roughly $10^{-6}$ to $10^{-5}$ Torr are typical of molecular-beam epitaxy of GaAs. The pressure equivalent to the computed flux falls in this range, but a beam gauge reading also depends on gauge sensitivity and geometry, so the pressure is not a gauge setting. Several neglected effects can be sized, the first two as changes of the uncorrelated $J_c$. A temperature 10 K higher, at fixed Ga flux, adds 2.4%; with correlations the change is about twice as large. An assumed arsenic loss from the crystal of 0.1 ML/s adds 9.4%, since the lost atoms must be replaced. Blocking of sites by precursor molecules is negligible: even with correlations, which raise the precursor density, only about three sites in a million are occupied at the least flux. Under excess arsenic $n=(J-J_{Ga}/2)/k_d$, which at $J=10$ nm⁻² s⁻¹ still fills only about two sites in $10^5$.

Steps are less easily dismissed. The precursor diffusion length, $\sqrt{(hs^2/4)(n/J)}$, is 120 nm at the least flux without correlations and about 300 nm at $J=10$ nm⁻² s⁻¹, while a miscut of 0.1° gives terraces 162 nm wide. Many molecules can reach a step during their life. If steps bind or split As4 very differently from terraces, the uniform model can fail; the size of that change is not determined here. Real GaAs surfaces are also reconstructed, so the square lattice with one hop rate is an idealization.

**The lifetime that pairing demands**

Partners are rare, and this puts a condition on the mechanism itself. To reach $S=1/4$ at a given flux, the model without correlations needs $u=1$, or $k_d=\sqrt{k_rJ}$. With attempt rate $\nu$, the desorption barrier must then be

$$E=kT\ln\frac{\nu}{\sqrt{k_rJ}} .$$

For $J=3.517$ nm⁻² s⁻¹ and the hopping parameters above, $E=1.27$ eV. Correlations with $\phi\approx0.2$ raise this by $\tfrac12kT\ln(1/\phi)\approx0.06$ eV. A barrier of 0.4 eV, with the same attempt rate and flux, would give $S\approx5\times10^{-11}$: practically every molecule would leave before meeting another.

A weakly bound As4 with an ordinary attempt rate therefore cannot sustain this pair reaction at 850 K. If pairing governs the sticking, the precursor must be held much longer than such a bond allows, by stronger binding or a much smaller desorption prefactor, or partners must be brought together by something other than random hopping on a uniform surface. The one half follows from the atom count and the escape of the released molecule; whether growth comes near it depends on this lifetime, on the As4 flux and on the Ga supply. The full set of values is in the numerical output below.

## Table of computed values

```
TESTS ON MODEL SYSTEMS
recapture q=0.0, u=1e4: S=0.4964, limit 0.5000
recapture q=0.5, u=1e4: S=0.6611, limit 0.6667
recapture q=1.0, u=1e4: S=0.9896, limit 1.0000
flux doubled, pair reaction: S ratio 1.992
flux doubled, one-molecule: S ratio 1.000
lattice Monte Carlo: S = 0.1924
  theory with correlations: S = 0.1899
  theory without correlations: S = 0.2500
  correlation factor phi = 0.493
EXAMPLE INPUTS (rough regime, chosen kinetics)
temperature 850 K, kT = 0.07325 eV
attempt rate 1.0e+13 1/s
barriers: desorption 1.4 eV, hopping 0.3 eV
lattice constant 0.565 nm
site area 0.1596 nm2
growth 1.0 ML/s, Ga flux 6.265 /(nm2 s)
EXAMPLE RESULTS WITHOUT CORRELATIONS
k_d = 5.003e+04 1/s, hop rate = 1.664e+11 1/s
k_r = 2.657e+10 nm2/s
flux at u=1 (S=1/4): 0.0942 /(nm2 s)
least As4 flux 3.517 /(nm2 s)
  equivalent pressure (300 K gas) 3.00e-06 Torr
  floor J_Ga/2 = 3.133 /(nm2 s)
  u there 37.33, peak S = 0.4454
  precursor density 7.678e-06 /nm2
  precursor lifetime 2.183e-06 s
CURVE: J /(nm2 s), u, S Ga-covered, S with phi, S at 1 ML/s
  0.001    0.0106 0.0102 0.0019 0.0102
  0.010    0.1062 0.0762 0.0182 0.0762
  0.100    1.0616 0.2550 0.1165 0.2550
  1.000   10.6156 0.4026 0.3072 0.4026
  3.000   31.8468 0.4412 0.3782 0.4412
 10.000  106.1558 0.4668 0.4302 0.1566
 30.000  318.4675 0.4806 0.4591 0.0522
NEGLECTED EFFECTS AT THE LEAST FLUX
correlations: phi = 0.202, peak S = 0.3928
  least flux 3.987 /(nm2 s), +13.4 %
  equivalent pressure 3.40e-06 Torr
10 K hotter: least flux +2.40 %
As loss 0.1 ML/s (assumed): +9.4 %
fraction of sites blocked 2.73e-06
diffusion length 120 nm
terrace width at 0.1 degree miscut 162 nm
BINDING DEMANDED BY THE MECHANISM
desorption barrier for S=1/4 at least flux: 1.267 eV
S with a 0.4 eV barrier, same flux: 5.2e-11
```
